\section*{Barrier for charge capture at an oxide trap: equal parabolic wells}

\section*{The question}

A defect in silicon dioxide, close to the interface with silicon, can capture a charge carrier from the silicon. The capture changes the forces on the atoms around the defect, which then relax to new positions. The energy released in the relaxation goes into many vibrational quanta and not into light, so the process is called nonradiative and multiphonon.

Describe the atomic positions by one configuration coordinate $x$. Before capture the carrier is in the silicon and the energy of the whole system is $V_i(x)$. After capture the carrier is on the defect and the energy is $V_f(x)$. Both curves are parabolas of the same curvature $k$:
\begin{equation}
V_i(x)=\tfrac12 k x^2,\qquad
V_f(x)=\tfrac12 k (x-d)^2+\Delta E .
\label{curves}
\end{equation}
The minima are a distance $d>0$ apart. The reaction energy $\Delta E$ is the final minimum minus the initial minimum, so $\Delta E<0$ means that the captured state, once relaxed, lies lower than the initial state. A change of gate bias alters the energy of a carrier on the defect relative to a carrier in the silicon. Treat this as a change of $\Delta E$ that leaves $k$ and $d$ as they are.

The nuclei move classically. The electronic coupling between the two states is weak enough that its effect on the shape of the curves near their crossing can be neglected.

Use the model parameters $k=8.0\ \text{eV}/\text{\AA}^2$ and $d=0.50\ \text{\AA}$. They are round values and do not describe a particular defect.

\section*{Part (a): the reorganisation energy}

\textbf{Question.} The reorganisation energy $\lambda$ is the energy released when the system, placed on the final curve at the initial geometry $x=0$, relaxes to the final minimum. Express $\lambda$ through $k$ and $d$, evaluate it, and show that relaxation in the initial well from $x=d$ releases the same energy.

\textbf{Answer.} The final minimum is at $x=d$. From the definition,
\begin{equation}
\lambda=V_f(0)-V_f(d)
=\left(\tfrac12 k d^2+\Delta E\right)-\Delta E
=\tfrac12 k d^2 .
\label{lambda}
\end{equation}
The reaction energy cancels because it raises or lowers the whole final curve. With the given parameters,
\begin{equation*}
\lambda=\tfrac12\times 8.0\times(0.50)^2\ \text{eV}=1.0\ \text{eV}.
\end{equation*}
In the initial well the energy released between $x=d$ and $x=0$ is
\begin{equation*}
V_i(d)-V_i(0)=\tfrac12 k d^2=\lambda .
\end{equation*}
The two energies agree because the displacement is the same and the curvatures are equal. Part (g) shows what happens when the curvatures differ.

\section*{Part (b): the crossing and the barrier}

\textbf{Question.} Find the point $x_c$ where the curves cross. Explain why the barrier for capture is $E_b=V_i(x_c)$, and express it through $\lambda$ and $\Delta E$ alone.

\textbf{Answer.} Expand the square in $V_f$ and subtract $V_i$:
\begin{align}
V_f(x)-V_i(x)
&=\tfrac12 k\left(x^2-2xd+d^2\right)+\Delta E-\tfrac12 kx^2 \nonumber\\
&=\tfrac12 kd^2+\Delta E-kd\,x \nonumber\\
&=\lambda+\Delta E-kd\,x .
\label{gap}
\end{align}
The quadratic terms cancel because the curvatures are equal. The energy gap is therefore a straight line in $x$ with slope $-kd$, and it vanishes at a single point,
\begin{equation*}
x_c=\frac{\lambda+\Delta E}{kd}.
\end{equation*}
Equation (\ref{lambda}) gives $kd=2\lambda/d$, so the position of the crossing as a fraction of the distance between the minima is
\begin{equation}
\frac{x_c}{d}=\frac{\lambda+\Delta E}{2\lambda}.
\label{fraction}
\end{equation}

The nuclei cannot jump while the carrier is transferred, and the total energy is conserved. With classical nuclei the transfer must therefore take place where the two curves have the same energy, which is at $x_c$. A system moving on the initial curve reaches $x_c$ only if its energy is at least $V_i(x_c)$. Since the initial minimum has energy zero, the barrier is
\begin{equation}
E_b=V_i(x_c)=\tfrac12 k x_c^2
=\tfrac12 kd^2\left(\frac{x_c}{d}\right)^2
=\lambda\left(\frac{\lambda+\Delta E}{2\lambda}\right)^2
=\frac{(\lambda+\Delta E)^2}{4\lambda}.
\label{barrier}
\end{equation}
The curvature and the displacement enter through $\lambda$ alone. A stiff defect with a small displacement and a soft one with a large displacement have the same barrier if their values of $\lambda$ and $\Delta E$ agree.

\section*{Part (c): lowering the reaction energy}

\textbf{Question.} Show that lowering the reaction energy from zero to $-0.3$ eV reduces the barrier from $0.25$ eV to $0.1225$ eV. State where the crossing lies in each case.

\textbf{Answer.} For $\Delta E=0$, equations (\ref{fraction}) and (\ref{barrier}) give
\begin{equation*}
\frac{x_c}{d}=\frac{1.0}{2.0}=0.50,\qquad
E_b=\frac{(1.0)^2}{4\times1.0}\ \text{eV}=0.25\ \text{eV}.
\end{equation*}
For $\Delta E=-0.3$ eV they give
\begin{equation*}
\frac{x_c}{d}=\frac{1.0-0.3}{2.0}=0.35,\qquad
E_b=\frac{(0.7)^2}{4\times1.0}\ \text{eV}
=\frac{0.49}{4}\ \text{eV}=0.1225\ \text{eV}.
\end{equation*}
In length units the crossing moves from $0.25$ to $0.175\ \text{\AA}$. The energies can also be read directly from the initial curve:
\begin{align*}
\tfrac12\times8.0\times(0.25)^2\ \text{eV}&=0.25\ \text{eV},\\
\tfrac12\times8.0\times(0.175)^2\ \text{eV}&=0.1225\ \text{eV}.
\end{align*}
The initial curve has not changed. Lowering the final curve moves the crossing towards the initial minimum, to a point where the initial curve is lower. The atoms then need a smaller distortion before the carrier can be captured.

\section*{Part (d): the size of the reduction}

\textbf{Question.} The reaction energy falls by $0.3$ eV, but the barrier falls by less than half of that. Explain this by expanding $E_b$ in powers of $\Delta E$ and by finding its slope.

\textbf{Answer.} Multiplying out the square in equation (\ref{barrier}) gives
\begin{equation}
E_b=\frac{\lambda^2+2\lambda\,\Delta E+\Delta E^2}{4\lambda}
=\frac{\lambda}{4}+\frac{\Delta E}{2}+\frac{\Delta E^2}{4\lambda}.
\label{expansion}
\end{equation}
This is an identity, with no terms dropped. The first term is the barrier at zero reaction energy. The other two give the change:
\begin{equation*}
\frac{-0.3}{2}\ \text{eV}+\frac{(-0.3)^2}{4\times1.0}\ \text{eV}
=-0.1500\ \text{eV}+0.0225\ \text{eV}=-0.1275\ \text{eV}.
\end{equation*}
The linear term alone would give a reduction of exactly half of $0.3$ eV. The quadratic term is positive for either sign of $\Delta E$ and takes back part of the reduction.

The slope follows by differentiating equation (\ref{barrier}) at fixed $\lambda$:
\begin{equation}
\frac{dE_b}{d\Delta E}=\frac{2(\lambda+\Delta E)}{4\lambda}
=\frac{\lambda+\Delta E}{2\lambda}=\frac{x_c}{d}.
\label{slope}
\end{equation}
It equals the fractional position of the crossing, for a reason that can be seen on the curves. If the final curve is raised by a small energy $\delta$, equation (\ref{gap}) shows that the crossing moves by $\delta/(kd)$. The initial curve has slope $kx_c$ there, so the crossing rises by $kx_c\,\delta/(kd)=(x_c/d)\,\delta$.

The slope is $0.50$ at $\Delta E=0$ and $0.35$ at $\Delta E=-0.3$ eV. It varies linearly between these values, so its average is $0.425$, and $0.425\times0.3\ \text{eV}=0.1275\ \text{eV}$, as before. The rule that the barrier changes by half the change of reaction energy is thus the leading-order result for $|\Delta E|\ll\lambda$.

\section*{Part (e): the reverse barrier}

\textbf{Question.} Find the barrier for emission of the carrier back to the silicon, starting from the final minimum. Evaluate it for both reaction energies.

\textbf{Answer.} Emission uses the same crossing, but its height is now measured from the final minimum, whose energy is $\Delta E$. Since $V_f(x_c)=V_i(x_c)=E_b$,
\begin{align}
E_b^{\text{rev}}&=V_f(x_c)-V_f(d)=E_b-\Delta E \nonumber\\
&=\frac{\lambda^2+2\lambda\,\Delta E+\Delta E^2-4\lambda\,\Delta E}{4\lambda}
=\frac{(\lambda-\Delta E)^2}{4\lambda}.
\label{reverse}
\end{align}
This is equation (\ref{barrier}) with the sign of $\Delta E$ reversed, as it must be when the two equal wells exchange roles.

At $\Delta E=0$ both barriers are $0.25$ eV. At $\Delta E=-0.3$ eV,
\begin{equation*}
E_b^{\text{rev}}=0.1225\ \text{eV}+0.3\ \text{eV}=0.4225\ \text{eV}.
\end{equation*}
This shift makes capture easier and emission harder. The capture barrier falls by $0.1275$ eV and the emission barrier rises by $0.1725$ eV. The two changes add up to $0.3$ eV, because the difference between the barriers is the reaction energy.

\section*{Part (f): the effect on the capture rate}

\textbf{Question.} For one carrier at a fixed energy, the classical weak-coupling capture rate is
\begin{equation}
\Gamma=\frac{2\pi |W|^2}{\hbar}\int_{-\infty}^{\infty}p(x)\,
\delta\!\left(V_f(x)-V_i(x)\right)dx ,
\label{rate}
\end{equation}
where $W$ is the electronic coupling, taken as constant, and $p(x)$ is the thermal probability density in the initial well. By what factor does the rate rise at $300$ K when $\Delta E$ is lowered from zero to $-0.3$ eV?

\textbf{Answer.} The thermal density is a normalised Boltzmann factor,
\begin{equation*}
p(x)=\frac{e^{-V_i(x)/k_BT}}{Z},\qquad
Z=\int_{-\infty}^{\infty}e^{-kx^2/2k_BT}\,dx=\sqrt{\frac{2\pi k_BT}{k}} .
\end{equation*}
By equation (\ref{gap}) the argument of the delta function is linear in $x$, with slope $-kd$ and a single zero at $x_c$. The integral is therefore $p(x_c)$ divided by the magnitude of the slope:
\begin{equation}
\Gamma=\frac{2\pi|W|^2}{\hbar}\,\frac{p(x_c)}{kd}
=\frac{2\pi|W|^2}{\hbar\,kd\,Z}\;e^{-E_b/k_BT}.
\label{arrhenius}
\end{equation}
None of $W$, $k$, $d$ and $Z$ depends on $\Delta E$, so the prefactor cancels in the ratio of the two rates. At $300$ K the thermal energy is $k_BT=0.02585$ eV, and
\begin{equation*}
\frac{\Gamma(-0.3\ \text{eV})}{\Gamma(0)}
=\exp\!\left(\frac{0.25-0.1225}{0.02585}\right)
=e^{4.932}\approx 139 .
\end{equation*}
A barrier reduction of about five thermal energies raises the rate by roughly two orders of magnitude.

This factor applies per carrier and at fixed coupling. If the gate bias also changes the number of carriers at the interface, or how far their wave functions reach into the oxide, the measured capture rate changes by further factors. The classical treatment of the nuclei also leaves out tunnelling between the wells below the crossing. The factor of 139 is therefore the classical limit, which holds when $k_BT$ is large compared with the vibrational quantum. If the moving mass $m$ were that of one oxygen atom, the given curvature would make this quantum $\hbar\sqrt{k/m}\approx0.046$ eV. That is larger than $k_BT$ at $300$ K, and the factor would then be only an estimate.

\section*{Part (g): where the result stops holding}

\textbf{Question.} (i) Does a further lowering of $\Delta E$ always reduce the barrier? Evaluate $E_b$ at $\Delta E=-1.0$ and $-1.2$ eV. (ii) Let the final well have the smaller curvature $k_f=6.0\ \text{eV}/\text{\AA}^2$, while the initial well keeps $k_i=8.0\ \text{eV}/\text{\AA}^2$ and $d$ is unchanged. Find the barrier at $\Delta E=0$ and compare it with equation (\ref{barrier}).

\textbf{Answer to (i).} No. By equation (\ref{slope}) the slope $dE_b/d\Delta E$ is positive for $\Delta E>-\lambda$, zero at $\Delta E=-\lambda$, and negative below it. Lowering the reaction energy reduces the barrier down to $\Delta E=-\lambda$ and increases it after that. The two values are
\begin{align*}
\Delta E=-1.0\ \text{eV}:&\quad E_b=\frac{(1.0-1.0)^2}{4\times1.0}\ \text{eV}=0,\\
\Delta E=-1.2\ \text{eV}:&\quad E_b=\frac{(1.0-1.2)^2}{4\times1.0}\ \text{eV}=0.01\ \text{eV}.
\end{align*}
At $\Delta E=-\lambda$ the final curve passes through the initial minimum, since $V_f(0)=\lambda+\Delta E=0$, and no distortion is needed. For still lower $\Delta E$ the crossing lies at negative $x$, on the side of the initial minimum away from the final one. The atoms must then move away from their final positions before the carrier can be captured. The change from zero to $-0.3$ eV is well inside the range in which the barrier falls.

\textbf{Answer to (ii).} With unequal curvatures the quadratic terms in the energy gap no longer cancel. At $\Delta E=0$ the crossing condition is
\begin{equation*}
\tfrac12 k_i x^2=\tfrac12 k_f(d-x)^2 .
\end{equation*}
Taking the square root gives $\sqrt{k_i}\,x=\pm\sqrt{k_f}\,(d-x)$. The upper sign gives a crossing between the minima,
\begin{equation*}
x_c=\frac{\sqrt{k_f}}{\sqrt{k_i}+\sqrt{k_f}}\,d .
\end{equation*}
The lower sign gives a second crossing at $x=-\sqrt{k_f}\,d/(\sqrt{k_i}-\sqrt{k_f})$. Its distance from $x=0$ is larger, because the denominator is smaller, so it lies higher on the initial curve. The barrier is set by the first crossing:
\begin{equation}
E_b=\tfrac12 k_i x_c^2
=\frac{k_i k_f\,d^2}{2\left(\sqrt{k_i}+\sqrt{k_f}\right)^2}.
\label{unequal}
\end{equation}
For $k_i=k_f=k$ this becomes $k^2d^2/(8k)=kd^2/8=\lambda/4$, in agreement with equation (\ref{barrier}) at $\Delta E=0$. For the given curvatures, $(\sqrt{8}+\sqrt{6})^2=14+2\sqrt{48}=27.86$, and
\begin{equation*}
E_b=\frac{8.0\times6.0\times(0.50)^2}{2\times27.86}\ \text{eV}
=0.215\ \text{eV}.
\end{equation*}

There are now two different relaxation energies: $\tfrac12k_id^2=1.0$ eV in the initial well and $\tfrac12k_fd^2=0.75$ eV in the final well. Equation (\ref{barrier}) gives $0.25$ eV with the first and $0.1875$ eV with the second. Neither is the true barrier of this model, which lies between them. A reorganisation energy of $1.0$ eV therefore fixes the barrier at a given $\Delta E$ when the wells are known to be equal; without that condition the relaxation energy of the other well, or equivalently the ratio of the two curvatures, is needed as well.

Numbers in the example were calculated in double precision.
